# Bloch Overlap and Elastic Backscattering in the Zero-Spin-Orbit Kane Model

## Bloch overlap in a nonparabolic conduction band

Consider an electron 0.30 eV above the conduction edge of a semiconductor with a gap of 0.75 eV. Nonparabolicity multiplies the density of final states at that energy by 2.13. A calculation that includes this factor but treats the electron as a pure plane wave overestimates the elastic backward scattering rate from a smooth potential by a factor of 3.2 in the four-function model derived below, and by about 2.8 once spin-orbit splitting and the free-electron term are added. What it omits is the change of the cell-periodic part of the wave function with wavevector. The same band mixing that bends the dispersion makes the cell-periodic parts at $\mathbf k$ and $-\mathbf k$ partly orthogonal.

### Separating the smooth potential from the cell

Write the Bloch states in a volume $L^3$ as $\psi_{\mathbf k}=L^{-3/2}e^{i\mathbf k\cdot\mathbf r}u_{\mathbf k}(\mathbf r)$. Let $\langle u|w\rangle$ denote the average of $u^*w$ over one unit cell, with $\langle u_{\mathbf k}|u_{\mathbf k}\rangle=1$. A static potential $U(\mathbf r)$ has the matrix element

$$M=\frac1{L^3}\int e^{i(\mathbf k-\mathbf k')\cdot\mathbf r}\,u^*_{\mathbf k'}u_{\mathbf k}\,U\,d^3r. \tag{1}$$

The product $u^*_{\mathbf k'}u_{\mathbf k}$ has the period of the lattice, so it equals $\sum_{\mathbf G}B_{\mathbf G}e^{i\mathbf G\cdot\mathbf r}$, where $\mathbf G$ runs over reciprocal-lattice vectors. With $\tilde U(\mathbf Q)=\int e^{-i\mathbf Q\cdot\mathbf r}U\,d^3r$, equation (1) becomes

$$M=\frac1{L^3}\sum_{\mathbf G}B_{\mathbf G}\,\tilde U(\mathbf k'-\mathbf k-\mathbf G). \tag{2}$$

If $U$ varies slowly over a cell, and $\mathbf k$ and $\mathbf k'$ are small compared with the shortest nonzero $\mathbf G$, the terms with $\mathbf G\neq0$ are negligible. The remaining coefficient $B_0$ is the cell average of the product. Hence

$$|M|^2=\frac{|\tilde U(\mathbf q)|^2}{L^6}\,F,\qquad \mathbf q=\mathbf k'-\mathbf k,\qquad F=|\langle u_{\mathbf k'}|u_{\mathbf k}\rangle|^2. \tag{3}$$

The factor $F$ is the subject of this section. It multiplies the squared matrix element for each final state, not the complete scattering rate.

### The Kane Hamiltonian without spin-orbit splitting

Inserting $\psi_{\mathbf k}$ into the Schrödinger equation with crystal potential $V_c$ gives

$$\left[\frac{p^2}{2m_0}+V_c+\frac{\hbar}{m_0}\mathbf k\cdot\mathbf p+\frac{\hbar^2k^2}{2m_0}\right]u_{\mathbf k}=\varepsilon u_{\mathbf k}. \tag{4}$$

The model keeps four band-edge functions: an s-like conduction function $S$ and three p-like valence functions $X,Y,Z$, separated by the gap $E_g$. It omits all other bands, the spin-orbit interaction and the term $\hbar^2k^2/2m_0$. Without spin-orbit coupling the four functions can be chosen real, and spin is a spectator.

Symmetry fixes the matrix elements of $\mathbf p=-i\hbar\nabla$. For real functions, integration by parts gives $\langle f|p_j|g\rangle=-\langle g|p_j|f\rangle$, so every diagonal element vanishes. A half-turn about $x$ leaves $S$, $X$ and $p_x$ unchanged and reverses $Y,Z,p_y,p_z$. With the corresponding turns about $y$ and $z$, this leaves $\langle S|p_x|X\rangle$, $\langle S|p_y|Y\rangle$ and $\langle S|p_z|Z\rangle$, which the threefold axes make equal. Among the p functions, the half-turns leave elements such as $\langle X|p_y|Z\rangle$. The threefold axes and diagonal mirror planes make this equal to $\langle Z|p_y|X\rangle$, while integration by parts makes it the negative of the same quantity. It is therefore zero.

Using $iS$ instead of $S$ makes the coupling real:

$$P=\frac{\hbar}{m_0}\langle iS|p_x|X\rangle=-\frac{\hbar^2}{m_0}\langle S|\partial_xX\rangle. \tag{5}$$

The sign of $S$ is chosen so that $P>0$. With energies measured from the conduction edge, the Hamiltonian in the basis $(iS,X,Y,Z)$ is

$$H=\begin{pmatrix}0&Pk_x&Pk_y&Pk_z\\Pk_x&-E_g&0&0\\Pk_y&0&-E_g&0\\Pk_z&0&0&-E_g\end{pmatrix}. \tag{6}$$

A p function $\mathbf n\cdot\mathbf R$, with $\mathbf R=(X,Y,Z)$ and unit vector $\mathbf n$, couples to $iS$ with strength $P\,\mathbf k\cdot\mathbf n$. The two p functions perpendicular to $\mathbf k$ therefore decouple. Only $\hat{\mathbf k}\cdot\mathbf R$ enters the conduction state,

$$u_{\mathbf k}=a\,|iS\rangle+c\,|\hat{\mathbf k}\cdot\mathbf R\rangle. \tag{7}$$

The two rows of the eigenvalue equation are

$$Pk\,c=E\,a,\qquad Pk\,a=(E+E_g)\,c. \tag{8}$$

Multiplying them and cancelling $ac$, which is nonzero for $k\neq0$, gives $E(E+E_g)=P^2k^2$. Division by $E_g$, with $\alpha=1/E_g$, gives $E(1+\alpha E)=P^2k^2/E_g$. At small $k$ this must reduce to $E=\hbar^2k^2/2m^*$, so

$$P^2=\frac{\hbar^2E_g}{2m^*},\qquad E(1+\alpha E)=\frac{\hbar^2k^2}{2m^*}. \tag{9}$$

The conduction band is the root with $E>0$. Dividing the first row of (8) by the second gives $c/a=(a/c)\,E/(E+E_g)$, hence $c^2/a^2=\alpha E/(1+\alpha E)$. Normalization, $a^2+c^2=1$, then gives

$$a^2=\frac{1+\alpha E}{1+2\alpha E},\qquad c^2=\frac{\alpha E}{1+2\alpha E}. \tag{10}$$

By (8), $a$ and $c$ have the same sign, and both are taken positive.

### The squared overlap

Let the final state have energy $E'$ and coefficients $a',c'$, and let $\theta$ be the angle between $\mathbf k$ and $\mathbf k'$. The functions $iS,X,Y,Z$ are orthonormal, so the s–p cross terms vanish and $\langle\hat{\mathbf k}'\cdot\mathbf R|\hat{\mathbf k}\cdot\mathbf R\rangle=\hat{\mathbf k}'\cdot\hat{\mathbf k}=\cos\theta$. Thus $\langle u_{\mathbf k'}|u_{\mathbf k}\rangle=aa'+cc'\cos\theta$. Substituting (10) and squaring,

$$F=\frac{\left[\sqrt{(1+\alpha E)(1+\alpha E')}+\alpha\sqrt{EE'}\cos\theta\right]^2}{(1+2\alpha E)(1+2\alpha E')}. \tag{11}$$

A spin-independent potential does not flip the spin in this model, so summing over final spins leaves (11) unchanged.

For elastic scattering $E'=E$, and the square roots become $1+\alpha E$ and $\alpha E$:

$$F(\theta)=\frac{[1+\alpha E(1+\cos\theta)]^2}{(1+2\alpha E)^2}. \tag{12}$$

Forward scattering has $F=1$, as normalization requires. At $\theta=180^\circ$ the bracket is 1, and

$$F(180^\circ)=(a^2-c^2)^2=\frac1{(1+2\alpha E)^2}. \tag{13}$$

Reversing $\mathbf k$ reverses the p part of $u_{\mathbf k}$ relative to its s part. The two contributions to the overlap then subtract, whereas in forward scattering they add.

Two limits show the range of (12). For $\alpha E\ll1$, expansion to first order gives

$$F(\theta)\simeq1-2\alpha E(1-\cos\theta), \tag{14}$$

so the backward factor begins as $1-4\alpha E$. For $\alpha E\gg1$, equation (12) tends to $[(1+\cos\theta)/2]^2=\cos^4(\theta/2)$, and backscattering disappears. This second limit belongs to the four-function model. In a semiconductor of ordinary gap, other bands enter before it is reached.

The backward overlap also appears in the group velocity. Differentiating (9) gives $(1+2\alpha E)\,dE/dk=\hbar^2k/m^*$, so

$$v=\frac1\hbar\frac{dE}{dk}=\frac{\hbar k}{m^*(1+2\alpha E)}. \tag{15}$$

The ratio of $v$ to $\hbar k/m^*$ is therefore the square root of (13).

### From the overlap to a scattering rate

By the golden rule, the elastic rate per unit solid angle is proportional to $|\tilde U(\mathbf q)|^2F\,k^2\,dk/dE$. From (15), $k^2\,dk/dE=m^*k(1+2\alpha E)/\hbar^2$. A parabolic band of the same $m^*$ has $m^*k_0/\hbar^2$, with $k_0^2=2m^*E/\hbar^2$. Equation (9) gives $k/k_0=\sqrt{1+\alpha E}$, so the density of states is larger than the parabolic one by

$$D=\sqrt{1+\alpha E}\,(1+2\alpha E). \tag{16}$$

At equal $E$ and equal $|\tilde U|^2$, the backward rate relative to the parabolic band, where $F=1$, is

$$D\,F(180^\circ)=\frac{\sqrt{1+\alpha E}}{1+2\alpha E}. \tag{17}$$

The reduction of the rate is weaker than that of the matrix element. For a screened charge, $\tilde U$ depends on $q$. The backward $q=2k$ is larger than in the parabolic band at the same energy, so the change in $|\tilde U|^2$ must be included separately.

If $|\tilde U|^2$ is constant over the transfers $0\le q\le2k$, the angular averages are elementary. Put $x=\alpha E$ and $\mu=\cos\theta$. Over the sphere, $\langle\mu\rangle=\langle\mu^3\rangle=0$ and $\langle\mu^2\rangle=1/3$. Expanding $(1+x+x\mu)^2$ gives

$$\langle F\rangle=\frac{(1+x)^2+x^2/3}{(1+2x)^2},\qquad \langle F\mu\rangle=\frac{2x(1+x)/3}{(1+2x)^2}, \tag{18}$$

$$\langle F(1-\mu)\rangle=\frac{(1+x)^2+x^2/3-2x(1+x)/3}{(1+2x)^2}. \tag{19}$$

The weight $1-\mu$ measures the loss of forward momentum, so $D\langle F(1-\mu)\rangle$ is the momentum-relaxation rate relative to the parabolic band. To first order in $x$, $D\simeq1+5x/2$ and (19) is $1-8x/3$. Their product is $1-x/6$: the overlap nearly cancels the increase in the density of states.

### Two numerical tests

The first test diagonalizes the Hamiltonian with spin, an $8\times8$ matrix, for 200 random pairs of wavevectors of unequal length and direction. The spin-summed overlaps agree with (11) to $1.1\times10^{-15}$.

The second test does not assume a Kane basis. A one-dimensional crystal of period 1, in units with $\hbar^2/2m_0=1$, has the potential $2W\cos(Gx)$ with $W=0.5$ and $G=2\pi$. Its lowest gap is 1.0000, and $\kappa$ is the wavevector measured from that gap. The scattering integral from $\kappa$ to $-\kappa$ is evaluated in real space for a Gaussian potential of standard deviation 3, then divided by the Gaussian's Fourier component and squared. The prediction is (13), with the free-electron energy $\kappa^2$ subtracted from $E$ because it shifts both bands equally. At $\kappa=0.05$, 0.10 and 0.20, integral and prediction agree at 0.7169, 0.3877 and 0.1366.

With a Gaussian of standard deviation 0.05, centred on a maximum of the crystal potential, the integral at $\kappa=0.10$ gives 2.42 instead of 0.39. Such a scatterer has large Fourier components at reciprocal-lattice vectors, so the terms dropped after (2) matter.

### An InGaAs channel layer

Take rough typical values for an InGaAs channel: $E_g=0.75$ eV and $m^*=0.042\,m_0$. The layer is 50 nm thick, and the scatterers are smooth. At $E=0.30$ eV, $\alpha E=0.30/0.75=0.40$. With $\hbar^2/2m_0=0.0381$ eV nm², equation (9) gives

$$k=\sqrt{\frac{0.30\times1.40\times0.042}{0.0381}}\ \text{nm}^{-1}=0.680\ \text{nm}^{-1}. \tag{20}$$

The p weight is $c^2=0.40/1.80=0.222$. The backward overlap is $0.778-0.222=0.556$, and its square is 0.309. Equation (17) gives a backward rate of $\sqrt{1.40}/1.80=0.657$ times the parabolic one. The last two columns below are rates relative to the parabolic band at equal, constant $|\tilde U|^2$.

| $E$ (eV) | $F(90^\circ)$ | $F(180^\circ)$ | Backward | Momentum |
|---|---|---|---|---|
| 0.05 | 0.886 | 0.779 | 0.911 | 0.995 |
| 0.15 | 0.735 | 0.510 | 0.782 | 1.012 |
| 0.30 | 0.605 | 0.309 | 0.657 | 1.078 |

The momentum column, $D\langle F(1-\mu)\rangle$, stays within 8% of unity although each of its two factors changes by about a factor of two at 0.30 eV. This cancellation needs $|\tilde U|^2$ constant up to $2k=1.36$ nm⁻¹, that is, a range well below 0.7 nm that is still smooth over a cell. A screened charge does not meet this condition. It scatters mostly forward, where $F$ is near 1, and with a screening wavevector of 0.15 nm⁻¹ the overlap lowers its momentum-relaxation rate at 0.30 eV only by a factor of about 0.8 rather than 0.5.

The importance of the overlap depends on which electrons carry the current. For a nondegenerate gas at 300 K, the mean of $F(180^\circ)$ over the occupied states is 0.82. At a density of $10^{18}$ cm⁻³ the zero-temperature Fermi energy is 0.079 eV, about three times $k_BT$, and $F(180^\circ)$ there is 0.68. Pauli blocking does not alter the net elastic exchange between two states, because $f(1-f')-f'(1-f)=f-f'$. It does determine the energies at which the exchange matters.

### What a real channel changes

The omitted band terms can be sized at fixed $E=0.30$ eV, gap and band-edge mass, with $P$ readjusted in each case. A spin-orbit splitting of 0.33 eV raises the spin-summed backward factor from 0.309 to 0.335. The free-electron term raises it to 0.325, because part of $E$ is then kinetic energy that mixes no p character into the state. Together they give 0.351, which is 14% above the simple result. Remote bands and anisotropy are not included, so the second digit of the factor is already uncertain. A gap larger by 0.05 eV, a rough allowance for cooling, gives 0.327 at fixed $P$ and $E$.

The nature of the scatterer matters more. InGaAs is a random alloy, and its alloy disorder varies from atom to atom, so (3) does not apply to it. If that disorder acted on the s functions alone, the matrix element would contain $aa'$ in place of the full overlap. The elastic factor would then be $a^4=0.605$ at every angle, twice the smooth-potential value for backscattering. The backward $q$ is 7% of the shortest reciprocal-lattice vector. This is necessary for the separation but not sufficient, because what must be small is $\tilde U(\mathbf q-\mathbf G)/\tilde U(\mathbf q)$; the sharp scatterer of the one-dimensional test failed with $q/G=3\%$. A charged impurity is a borderline case. Its potential is hardly screened at $\mathbf G$, so with a dielectric constant near 14 each dropped term is of relative order $14\,q^2/G^2\approx0.08$ times $B_{\mathbf G}$, and their sum can change the backward factor by tens of percent.

Thickness matters too. In the 50 nm layer the lowest confinement energy is 0.004 eV, well below $k_BT=0.026$ eV, and a bulk description of the overlap is reasonable at $E=0.30$ eV. In a 10 nm channel, a standing wave combines $+k_z$ and $-k_z$ with $k_z=\pi/(10\ \text{nm})=0.314$ nm⁻¹, and reversing the in-plane motion leaves $k_z$ unchanged. For a potential uniform across the layer, and with corrections at the walls ignored, the relevant angle satisfies

$$\cos\theta=\frac{k_z^2-k_\parallel^2}{k^2}=\frac{2k_z^2}{k^2}-1=-0.57. \tag{21}$$

Equation (12) then gives $F=(1+0.40\times0.43)^2/1.80^2=0.42$ at a total energy of 0.30 eV, instead of 0.31. Confinement thus weakens the suppression. The value 0.42 is for the lowest subband between hard walls. Finite barriers of about 0.5 eV lower $k_z$ to roughly 0.25 nm⁻¹ and $F$ to about 0.38. Between hard walls the second subband, with $k_z=0.628$ nm⁻¹, is also open at this energy and has $F\approx0.87$.

Transfer to satellite valleys and the creation of electron–hole pairs are closed to an electron at 0.30 eV in this example. It lies 0.20 eV below satellite valleys placed roughly at 0.5 eV, and 0.45 eV below one gap, the least energy that can create an electron–hole pair. Inside the gap, $E(E+E_g)=P^2k^2$ makes $k$ imaginary. In a uniform field $\mathcal E$ the energy measured from the band edge changes by $e\mathcal E\,dz$ over a distance $dz$, so the interband tunnelling exponent is $2\int|k|\,dz=\pi E_g^2/(4Pe\mathcal E)$. At 0.05 MV/cm this is 107, so tunnelling is negligible. Such a field does, however, supply the 0.20 eV margin to the satellite valleys within 40 nm of travel, far faster than optical-phonon emission removes it, so an electron stays in the central valley only over shorter paths or at fields of a few kV/cm. At higher electron energies, transfer to the satellite valleys opens first, and (12) then describes only the scattering that stays within the central valley. The bulk values are collected in the numerical output below; the momentum column is the product of two of them, and the thin-channel values follow from (12) and (21).

## Computed values

```
Inputs: gap 0.75 eV, mass 0.042 m0, spin-orbit 0.33 eV
Inputs: lattice 0.59 nm, satellite valley 0.5 eV
Inputs: T 300 K, density 1e+18 cm^-3
Inputs: layer 50 nm, field 0.05 MV/cm
alpha = 1.3333 1/eV; P = 0.8248 eV nm
hbar^2/2m0 = 0.038100 eV nm^2
Largest error of F, 200 random pairs: 1.1e-15
1D crystal: G = 6.2832, U = 0.5, gap = 1.0000 (model units)
1D k = 0.05: integral 0.7169, formula 0.7169
1D k = 0.10: integral 0.3877, formula 0.3877
1D k = 0.20: integral 0.1366, formula 0.1366
1D k = 0.10, sharp scatterer: integral 2.4159
E = 0.05 eV: k = 0.2425 1/nm, p weight = 0.0588
  F(90 deg) = 0.8858, F(180 deg) = 0.7785
  velocity/(hbar k/m*) = 0.8824
  DOS ratio = 1.1705, backward rate ratio = 0.9113
  mean F = 0.8870, mean F(1-cos) = 0.8501
E = 0.15 eV: k = 0.4455 1/nm, p weight = 0.1429
  F(90 deg) = 0.7347, F(180 deg) = 0.5102
  velocity/(hbar k/m*) = 0.7143
  DOS ratio = 1.5336, backward rate ratio = 0.7825
  mean F = 0.7415, mean F(1-cos) = 0.6599
E = 0.30 eV: k = 0.6804 1/nm, p weight = 0.2222
  F(90 deg) = 0.6049, F(180 deg) = 0.3086
  velocity/(hbar k/m*) = 0.5556
  DOS ratio = 2.1298, backward rate ratio = 0.6573
  mean F = 0.6214, mean F(1-cos) = 0.5062
Neglected effects at E = 0.30 eV, F(180 deg), F(90 deg):
  simple model: 0.3086, 0.6049
  with spin-orbit: 0.3349, 0.6242
  with free term: 0.3249, 0.6162
  with both: 0.3510, 0.6351
s-only alloy potential, backward factor: 0.6049
Gap larger by 0.05 eV, F(180 deg): 0.3265
kT = 0.02585 eV; nondegenerate thermal mean F(180): 0.8233
Fermi energy at T=0: 0.0786 eV; F(180) there: 0.6835
Lowest confinement energy: 0.00356 eV
Backward q / shortest reciprocal vector: 0.0738
Margin below satellite valley: 0.20 eV
Margin below one gap (ionization): 0.45 eV
Interband tunnelling exponent: 107.1
```
